# Frantz-Nodvik gain of a semiconductor amplifier for short pulses

**Q.** You say that a short pulse changes the gain of a semiconductor amplifier while it passes, and that the change depends on the energy that has entered. Before any formula, what is being counted?

**A.** Photons and electron-hole pairs. Take a waveguide amplifier of length $L$ whose active region has cross-section $A$. Let $P(z,t)$ be the total power in the guided mode, $N(z,t)$ the pair density, and $g$ the modal power gain per length. I take

$$g=\Gamma a(N-N_{tr}),$$

where $\Gamma$ is the fraction of the mode in the active region, $a$ the differential gain and $N_{tr}$ the transparency density. These three, and $A$, are uniform along the guide. Light travels one way, without facet reflection or internal loss, and its spectrum is narrow compared with the gain band.

In a slice $dz$, stimulated emission adds power $gP\,dz$, which is $gP\,dz/\hbar\omega$ photons per second. Each photon costs one pair, and the slice has volume $A\,dz$. The pair density therefore falls at the rate $gP/(\hbar\omega A)$. If $g$ is negative, the same expression describes absorption and the creation of pairs.

**Q.** The pump also supplies pairs.

**A.** It does. Let $N_i(z)$ be the steady density before the pulse, and let departures from it relax with a carrier lifetime $\tau_c$ that is uniform along the guide. With group velocity $v_g$,

$$\frac{\partial P}{\partial z}+\frac1{v_g}\frac{\partial P}{\partial t}=gP,\qquad
\frac{\partial N}{\partial t}=\frac{N_i-N}{\tau_c}-\frac{gP}{\hbar\omega A}.$$

Multiply the second equation by $\Gamma a$. Since $\Gamma a(N_i-N)=g_i-g$, with $g_i$ the gain before the pulse,

$$\frac{\partial g}{\partial t}=\frac{g_i-g}{\tau_c}-\frac{gP}{E_{sat}},\qquad
E_{sat}=\frac{\hbar\omega A}{\Gamma a}.$$

This defines the saturation energy. No electric charge appears in it, so it has the same form in Gaussian units, with energies in erg, as in SI units.

**Q.** I have seen a factor 2 in the denominator of a saturation energy. Have you lost it?

**A.** It belongs to a different counting. In a closed two-level medium the gain is proportional to $n_2-n_1$, and one emitted photon lowers $n_2$ by one and raises $n_1$ by one. The difference falls by two, which halves the saturation energy when the cross-section multiplies $n_2-n_1$. Here $a$ is the slope of gain against pair density, and one photon lowers the number of pairs by one. Whatever happens to electron and hole occupations together is already contained in $a$.

**Q.** The power and the gain depend on both position and time. How do you get one gain for the whole device?

**A.** First I follow the pulse. Define the retarded time $\tau=t-z/v_g$ and use $(z,\tau)$ as variables. By the chain rule,

$$\left.\frac{\partial}{\partial t}\right|_z=\frac{\partial}{\partial\tau},\qquad
\left.\frac{\partial}{\partial z}\right|_t=\left.\frac{\partial}{\partial z}\right|_\tau-\frac1{v_g}\frac{\partial}{\partial\tau}.$$

The two terms with $1/v_g$ cancel in the photon equation, leaving

$$\frac{\partial P}{\partial z}=gP,\qquad
\frac{\partial g}{\partial\tau}=\frac{g_i-g}{\tau_c}-\frac{gP}{E_{sat}}.$$

The transit time has not been assumed short. It has been absorbed into the clock, which is possible because all the light moves one way at one speed.

At fixed $\tau$ the first equation integrates to

$$P_{out}(\tau)=P_{in}(\tau)e^{h(\tau)},\qquad h(\tau)=\int_0^L g(z,\tau)\,dz.$$

Thus $G(\tau)=e^{h(\tau)}$ is the power gain of the slice of pulse labelled by $\tau$.

**Q.** But the output end sees a much stronger pulse than the input end. Surely you need the gain profile at each moment.

**A.** Not for the output power. Integrate the gain equation over $z$. The difficult term is the integral of $gP$, and the photon equation says that $gP$ is a derivative:

$$\int_0^L gP\,dz=\int_0^L\frac{\partial P}{\partial z}\,dz=P_{out}-P_{in}=P_{in}(e^h-1).$$

Writing $h_0=\int_0^L g_i\,dz$ and $G_0=e^{h_0}$, we obtain

$$\frac{dh}{d\tau}=\frac{h_0-h}{\tau_c}-\frac{P_{in}}{E_{sat}}(e^h-1).$$

The initial profile enters through its integral $h_0$. For the same input, two devices with different profiles but the same $h_0$, $E_{sat}$ and $\tau_c$ give the same output, though the powers inside them differ.

**Q.** Now use the short pulse.

**A.** During a pulse much shorter than $\tau_c$, I drop the recovery term, and I will return to its size. Let

$$U_{in}(\tau)=\int_{-\infty}^{\tau}P_{in}(s)\,ds$$

be the input energy accumulated so far. Since $dU_{in}=P_{in}\,d\tau$, dividing by $P_{in}$ gives

$$\frac{dh}{dU_{in}}=-\frac{e^h-1}{E_{sat}}.$$

Time has disappeared except through $U_{in}$. To solve this, set $y=1-e^{-h}$. Then

$$\frac{dy}{dU_{in}}=e^{-h}\frac{dh}{dU_{in}}
=-\frac{e^{-h}(e^h-1)}{E_{sat}}
=-\frac{1-e^{-h}}{E_{sat}}=-\frac{y}{E_{sat}}.$$

So $y$ decays exponentially from its initial value $1-1/G_0$:

$$1-\frac1{G(\tau)}=\left(1-\frac1{G_0}\right)e^{-U_{in}(\tau)/E_{sat}}.$$

Solving for $G$ gives the Frantz-Nodvik gain,

$$\boxed{G(\tau)=\frac{1}{1-\left(1-\dfrac1{G_0}\right)\exp\!\left[-\dfrac{U_{in}(\tau)}{E_{sat}}\right]}}.$$

**Q.** Does it behave properly at the ends?

**A.** At the leading edge $U_{in}=0$, and the denominator is $1/G_0$, so $G=G_0$. For $U_{in}\gg E_{sat}$ the exponential vanishes and $G\to1$: the pulse has brought the integrated gain to zero, and later light passes unchanged.

If $G_0<1$, the device initially absorbs. Then $1-1/G_0$ is negative and $G$ rises towards 1. For a strong absorber $U_{in}\gg E_{sat}$ is not enough: $G$ is close to 1 only when $e^{-U_{in}/E_{sat}}\ll G_0$, so the input energy must exceed $E_{sat}\ln(1/G_0)$ by several $E_{sat}$. The same formula describes a bleaching absorber, provided that the linear gain law holds over the densities reached.

**Q.** So a pulse is weak if its energy is small compared with $E_{sat}$?

**A.** That is not sufficient when the gain is large. Put $x=U_{in}/E_{sat}$ and expand for $x\ll1$:

$$1-\left(1-\frac1{G_0}\right)(1-x)=\frac1{G_0}+\left(1-\frac1{G_0}\right)x.$$

Multiplying numerator and denominator of $G$ by $G_0$,

$$G\simeq\frac{G_0}{1+(G_0-1)x}.$$

The gain stays near $G_0$ if $(G_0-1)x\ll1$. What depletes the carriers is the amplified energy, which is much larger than the input energy.

For a definite measure, ask when $G=G_0/2$, with $G_0>2$. The full formula gives

$$\frac2{G_0}=1-\frac{G_0-1}{G_0}e^{-x}
\quad\Longrightarrow\quad e^{-x}=\frac{G_0-2}{G_0-1},$$

so the required input energy is

$$U_{1/2}=E_{sat}\ln\frac{G_0-1}{G_0-2}\simeq\frac{E_{sat}}{G_0}\qquad(G_0\gg1).$$

**Q.** The gain at the trailing edge is not the energy gain of the pulse. What energy comes out?

**A.** We must integrate the gain over the input energy. Multiply numerator and denominator of $G$ by $G_0e^x$:

$$G=\frac{G_0e^x}{D(x)},\qquad D(x)=G_0e^x-G_0+1=1+G_0(e^x-1).$$

The numerator is $dD/dx$, and $D(0)=1$. Therefore

$$U_{out}=\int_0^{U_{in}}G\,dU=E_{sat}\int_0^x\frac{D'}{D}\,dx'
=E_{sat}\ln\!\left[1+G_0\left(e^{U_{in}/E_{sat}}-1\right)\right].$$

This also expresses the gain through the energy that has left. Since $e^{U_{out}/E_{sat}}=D$ and $G_0e^x=D+G_0-1$,

$$G=\frac{D+G_0-1}{D}=1+(G_0-1)e^{-U_{out}/E_{sat}}.$$

**Q.** Where does the added energy come from in your account?

**A.** From pairs above transparency. Without recovery, the equation for $h$ reads $E_{sat}\,dh/d\tau=-(P_{out}-P_{in})$. Integrating,

$$U_{out}-U_{in}=E_{sat}(h_0-h).$$

For an initially amplifying device $h$ cannot fall below zero, so the added energy cannot exceed $E_{sat}h_0=E_{sat}\ln G_0$. Inserting the definitions,

$$E_{sat}h_0=\hbar\omega A\int_0^L(N_i-N_{tr})\,dz,$$

which is one photon energy for each net pair above transparency.

**Q.** Give me numbers, and say which of them are assumed.

**A.** Consider a bulk InGaAsP/InP amplifier near 1550 nm. The following are rough typical parameters, not data for a particular device. The active region is 2.0 µm wide, 0.2 µm thick and 500 µm long, so $A=4\times10^{-9}\ \mathrm{cm^2}$. I take $\Gamma=0.3$, $a=3\times10^{-16}\ \mathrm{cm^2}$, $N_{tr}=1\times10^{18}\ \mathrm{cm^{-3}}$ and a uniform $N_i=2\times10^{18}\ \mathrm{cm^{-3}}$. The lifetime is 500 ps and the group index 3.6.

The photon energy is 0.7999 eV. Hence

$$E_{sat}=\frac{(0.7999\ \mathrm{eV})(4\times10^{-9}\ \mathrm{cm^2})}{0.3\times3\times10^{-16}\ \mathrm{cm^2}}
=3.56\times10^7\ \mathrm{eV}=5.70\ \mathrm{pJ},$$

or $5.70\times10^{-5}$ erg. The initial gain is $g_i=9\times10^{-17}\times10^{18}=90\ \mathrm{cm^{-1}}$, so $h_0=90\times0.05=4.5$ and $G_0=90.0$, or 19.5 dB.

Send in a Gaussian pulse with a full width at half maximum of 20 ps and an energy of 0.100 pJ. Its peak is at $\tau=0$. The accumulated energy and the boxed formula give:

| $\tau$ (ps) | $U_{in}$ (pJ) | $G$ |
|---:|---:|---:|
| −20 | 0.0009 | 88.7 |
| −10 | 0.0120 | 75.9 |
| 0 | 0.0500 | 50.6 |
| 10 | 0.0880 | 38.1 |
| 20 | 0.0991 | 35.5 |

For the whole pulse $x=0.100/5.696=0.01756$. The final gain is 35.3, or 15.5 dB. Less than 2 percent of $E_{sat}$ has entered, yet the gain has fallen by more than half. This agrees with the half-gain energy, $U_{1/2}=0.064$ pJ; the estimate $E_{sat}/G_0$ is 0.063 pJ.

The output energy is

$$U_{out}=5.696\,\ln\!\left[1+90.02\,(e^{0.01756}-1)\right]\ \mathrm{pJ}=5.43\ \mathrm{pJ}.$$

The energy gain is 54.3, or 17.3 dB, between the initial and final gains. The pulse has taken 5.33 pJ from the carriers, about a fifth of the available $5.696\times4.5=25.6$ pJ.

**Q.** If the front is amplified more than the back, should the pulse not be badly distorted?

**A.** In this example it is displaced more than it is broadened. From $\ln P_{out}=\ln P_{in}+h$,

$$\frac{d\ln P_{out}}{d\tau}=\frac{d\ln P_{in}}{d\tau}+\frac{dh}{d\tau}.$$

At the input peak the first term on the right is zero and the second is negative. The output is already falling there, so its peak lies earlier in retarded time.

To estimate the shift, approximate $h$ near the peak by a straight line of slope $-s$. With the input width $T$, the output exponent is then $-4\ln2\,\tau^2/T^2-s\tau$ plus a constant. Setting its derivative to zero gives

$$\tau_{peak}=-\frac{sT^2}{8\ln2}.$$

A Gaussian multiplied by such an exponential is a shifted Gaussian of the same width. The peak input power is 4.70 mW, or $4.70\times10^{-3}$ pJ/ps, so

$$s=\frac{P_{in}(G-1)}{E_{sat}}
=\frac{4.70\times10^{-3}\times49.6}{5.696}\ \mathrm{ps^{-1}}=0.041\ \mathrm{ps^{-1}},$$

and the estimated shift is $-3.0$ ps. Evaluating $P_{in}G$ on a fine time grid gives a peak of 254 mW at $-3.2$ ps and a width of 20.1 ps. The straight-line estimate thus accounts for most of the shift and for the nearly unchanged width. It would not serve for a pulse that bends $h(\tau)$ strongly within its own width.

**Q.** I still distrust the discarded recovery term. "Much shorter" is not an error estimate.

**A.** Let $\bar h$ and $\bar P_{out}$ be the solution without recovery, and write $h=\bar h+\delta h$. To first order in $1/\tau_c$, expand $e^h\simeq e^{\bar h}(1+\delta h)$ and subtract the equation for $\bar h$:

$$\frac{d\,\delta h}{d\tau}=\frac{h_0-\bar h}{\tau_c}-\frac{\bar P_{out}}{E_{sat}}\,\delta h,$$

where $P_{in}e^{\bar h}=\bar P_{out}=d\bar U_{out}/d\tau$. Multiplying by $e^{\bar U_{out}/E_{sat}}$ turns the $\delta h$ terms into one derivative. Integrating from before the pulse, where $\delta h=0$,

$$\delta h(\tau)=\int_{-\infty}^{\tau}\frac{h_0-\bar h(s)}{\tau_c}
\exp\!\left[-\frac{\bar U_{out}(\tau)-\bar U_{out}(s)}{E_{sat}}\right]ds.$$

For an initially amplifying device this is positive: recovery raises the gain. The exponential is at most 1, because later light removes part of what has recovered. A sufficient condition for a small error is therefore

$$\int_{-\infty}^{\tau}\frac{h_0-\bar h(s)}{\tau_c}\,ds\ll1.$$

When small, $\delta h$ is the relative error of $G$. This condition asks for a shorter pulse when the depletion $h_0-\bar h$ is deep. For a very strong pulse it is stricter than necessary, because the exponential it leaves out is then small over most of the integral.

In the example, numerical quadrature of the first-order formula gives $\delta h=0.035$ at $\tau=20$ ps. The gain there is about 3.5 percent higher than the boxed result. Well after the pulse the formula cannot be used, since the gain then recovers at the rate $(h_0-h)/\tau_c$.

**Q.** And if a second pulse arrives before recovery is complete?

**A.** Then its $G_0$ is the gain it finds, not the gain of the rested amplifier. With no light present, $dh/d\tau=(h_0-h)/\tau_c$. If the first pulse leaves $h_f$, then after a dark interval $\Delta$

$$h=h_0-(h_0-h_f)e^{-\Delta/\tau_c}.$$

The exponential of this $h$ is the initial gain for the second pulse. This assumes that relaxation stays linear in $N_i-N$. In the example the output end has fallen to $1.39\times10^{18}\ \mathrm{cm^{-3}}$, and recombination proportional to $N^2$ or $N^3$ with the same small-departure $\tau_c$ recovers more slowly: after 500 ps the gain is 62.5 or 61.1 rather than 63.8. Closely spaced pulses are therefore amplified differently according to what preceded them.

**Q.** Your amplifier has no loss, and its gain responds instantly to the carriers. How far is that from a real one?

**A.** The chosen parameters and the resulting saturation energy of a few picojoules are in the usual range for such amplifiers. If recombination is proportional to $N$, so that $\tau_c$ is also the total carrier lifetime, the pump current is $eN_iAL/\tau_c=128$ mA, a substantial drive for this size. Radiative and Auger recombination rise faster than $N$, and the same $\tau_c$ then implies a smaller current: half as much for a rate proportional to $N^2$, a third for $N^3$. Heating is not modelled. Of the omissions tested below, internal loss moves the example most when the carriers are held fixed; once the net initial gain is restored, gain compression is the largest.

To size the omissions, I solved the photon and carrier equations numerically. The guide was divided into 200 cells, light was advanced one cell per time step, and carriers were updated by a midpoint rule. In the extended model the power grows per length as

$$\left[\frac{g}{1+\varepsilon S}-\alpha-\frac{\beta\Gamma P}{A}\right]P,\qquad
S=\frac{\Gamma P}{\hbar\omega v_gA},$$

where $S$ is the photon density in the active region. The gain term alone depletes carriers. Rough values are $\alpha=10\ \mathrm{cm^{-1}}$ for internal loss, $\varepsilon=10^{-17}\ \mathrm{cm^3}$ for gain compression and $\beta=50$ cm/GW for two-photon absorption. The two-photon term as written applies the active-region intensity $\Gamma P/A$ to the whole mode. Counting only the part of the mode in the active region multiplies it by a further $\Gamma$ and reduces its effect below from −0.8 to −0.2 percent. I also replaced the linear gain law by $g=g_i+\Gamma aN_i\ln(N/N_i)$, which has the same value and slope at $N_i$.

With the input pulse fixed, and the initial carriers fixed except where stated, the output energy changes from 5.43 pJ as follows:

- Carrier recovery: +0.7 percent.
- Internal loss: −32 percent.
- Internal loss, with carriers raised to restore the initial net gain: −4.4 percent.
- Gain compression: −7.0 percent.
- Two-photon absorption: −0.8 percent.
- Logarithmic gain law: −2.6 percent.
- All five effects together, at the original carrier density: −37 percent, leaving 3.44 pJ.

These are changes of energy, and the time-resolved gain moves more. Within 25 ps of the input peak, compression changes $G(\tau)$ by between −11 and +7 percent and lowers the output peak by 11 percent, and the logarithmic law lowers $G$ by up to 6.5 percent. The sizes also follow the rough inputs: with $\varepsilon=3\times10^{-17}\ \mathrm{cm^3}$ compression alone lowers the energy by 17 percent and the peak by 25 percent.

**Q.** A third of the energy is missing. Does that not condemn the formula?

**A.** It condemns using the gain before loss as if it were the net gain. Loss reduces the initial exponent by $\alpha L=0.5$, so a pulse too weak to deplete the carriers would lose $1-e^{-0.5}=39$ percent of its output. If $G_0$ instead denotes the net initial gain, the comparison that keeps it at 90 applies. This requires $\alpha/(\Gamma a)=1.1\times10^{17}\ \mathrm{cm^{-3}}$ more carriers, and the remaining error from loss is 4.4 percent in the output energy of this pulse, and up to 8 percent in $G(\tau)$ within 25 ps of the input peak. It is not zero, because light lost inside the guide breaks the identity between $gP$ and $\partial P/\partial z$.

**Q.** Then a shorter pulse must be better, since recovery matters less.

**A.** For recovery, yes. But at fixed energy a shorter pulse has more power, and gain compression grows with power. In the example $\varepsilon S$ already reaches 0.18 at the ideal output peak. Compression stands for carriers being moved out of the energy range of the light, or heated, faster than they settle again. Treating it as instantaneous assumes a pulse long compared with those processes, which take up to roughly a picosecond. The useful range is thus bounded on both sides: long compared with this settling and weak enough for $\varepsilon S\ll1$, yet short enough for the recovery condition above.

**Q.** What of the spectrum? The changing carriers also change the refractive index.

**A.** They add a phase of magnitude $\alpha_Hh/2$ to the field, where $\alpha_H$ is the linewidth factor. This leaves $P_{out}$ unchanged within the model but shifts and broadens the spectrum. As the carriers are depleted the index rises, which moves the light to longer wavelengths. With a rough $\alpha_H=5$, the mean wavelength of the ideal output field shifts by about 0.10 nm, and a discrete Fourier transform gives a root-mean-square width of 0.085 nm, against 0.075 nm at the input. The shift and the widths are small beside a gain bandwidth of tens of nanometres, so a single gain value across the pulse spectrum is a reasonable approximation here.
